**Kernel polynomial spectrum of coupled dangling bonds with Jackson damping**

With N Chebyshev moments and an energy window of half-width a, a level at energy a·x0 acquires the variance a² sin²(π/(N+1)) [N − (N−1)x0²]/(N+1). The width therefore falls as 1/N at a fixed energy inside the window and as N^(−3/2) at its edge. The program asserts the Jackson factors, the closed kernel, this variance and the measured width scaling. For a model network of 784 dangling bonds it compares the recursion moments with full diagonalization, and asserts that the damped density is positive on the energy grid while the undamped one becomes negative. It also asserts the random-vector variance law, the order at which a symmetric pair splits, and the charge gap of a two-site Hubbard model. In the output, the kernel's standard deviation at the window centre falls from 46.8 meV at N = 32 to 6.1 meV at N = 256. An on-site repulsion of 0.5 eV raises the pair's charge gap from 0.10 to 0.44 eV, so the one-electron spectrum is not a measured trap density.

## Verification by program

```python
"""Kernel polynomial spectrum of coupled dangling bonds at a Si/SiO2 interface.

Result under test: with N Chebyshev moments and Jackson damping the density is
positive, and one level at x0 = E0/a (a = half-width of the energy window) gets
variance a^2 sin^2(pi/(N+1)) [N-(N-1)x0^2]/(N+1).  Thus the width falls as 1/N
inside the window and as N^(-3/2) at its edge.
H: site levels (Gaussian disorder) plus exponentially decaying couplings.
Energies in eV, lengths in nm; x = cos(phi) is the energy divided by a.
"""
import numpy as np
from scipy import constants, sparse
from scipy.optimize import brentq

pi = np.pi
cell_side, bond_count = 280, 784
coupling, decay, disorder = 0.05, 0.4, 0.05
window, cutoff = 0.5, 3.0
repulsion, valence_depth, temperature = 0.5, 0.3, 300.0
permittivity = (11.7 + 3.9) / 2
orders = [32, 64, 128, 256]
site_distance = constants.value('lattice parameter of silicon') * 1e9 / np.sqrt(2)


def build_network(seed):
    """Periodic triangular lattice with randomly placed dangling bonds."""
    rng = np.random.default_rng(seed)
    chosen = rng.choice(cell_side**2, bond_count, replace=False)
    i, j = np.divmod(chosen, cell_side)
    half = cell_side // 2
    di = (i[:, None] - i + half) % cell_side - half
    dj = (j[:, None] - j + half) % cell_side - half
    r = site_distance * np.sqrt(di**2 + dj**2 + di * dj)
    full = -coupling * np.exp(-(r - site_distance) / decay)
    np.fill_diagonal(full, disorder * rng.standard_normal(bond_count))
    return r, full, np.where(r < cutoff, full, 0.0)


def jackson(N):
    n, alpha = np.arange(N), pi / (N + 1)
    return ((N - n + 1) * np.cos(n * alpha)
            + np.sin(n * alpha) / np.tan(alpha)) / (N + 1)


def amplitudes(N):
    return np.sin(pi * np.arange(1, N + 1) / (N + 1))


def squared_kernel(phi, N):
    a = amplitudes(N)
    wave = np.exp(1j * np.outer(phi, np.arange(N))) @ a
    return np.abs(wave)**2 / (2 * pi * np.sum(a**2))


def chebyshev_of_levels(x, N):
    return np.cos(np.outer(np.arccos(np.atleast_1d(x)), np.arange(N)))


def density(moments, x, damping):
    """Density per unit x; the last axis of moments is the Chebyshev index."""
    x = np.atleast_1d(x)
    weights = 2 * damping * moments
    weights[..., 0] *= 0.5
    waves = np.cos(np.outer(np.arange(len(damping)), np.arccos(x)))
    return weights @ waves / (pi * np.sqrt(1 - x**2))


def recursion_moments(matrix, block, N):
    """Moments <v|T_n|v> for every column v of block."""
    previous, current = block, matrix @ block
    result = [np.sum(block * previous, axis=0), np.sum(block * current, axis=0)]
    for _ in range(2, N):
        previous, current = current, 2 * (matrix @ current) - previous
        result.append(np.sum(block * current, axis=0))
    return np.array(result).T


# Angular midpoints integrate the trigonometric polynomials used here exactly.
points = 1024
phi_grid = (np.arange(points) + 0.5) * pi / points
x_grid = np.cos(phi_grid)


def level_spread(x0, N):
    phi0 = np.arccos(x0)
    p = squared_kernel(phi_grid - phi0, N) + squared_kernel(phi_grid + phi0, N)
    p *= pi / points
    mean = p @ x_grid
    return p.sum(), mean, p @ (x_grid - mean)**2


def variance_formula(x0, N):
    return np.sin(pi / (N + 1))**2 * (N - (N - 1) * x0**2) / (N + 1)


# Damping factors, closed kernel, optimal amplitudes and exact variance.
for N in [2, 3, 17, 64, 256]:
    a, alpha = amplitudes(N), pi / (N + 1)
    overlap = np.array([a[:N - n] @ a[n:] for n in range(N)]) / (a @ a)
    assert np.allclose(overlap, jackson(N), atol=1e-12)
    path = 0.5 * (np.eye(N, k=1) + np.eye(N, k=-1))
    assert abs(np.linalg.eigvalsh(path)[-1] - np.cos(alpha)) < 1e-12
    phi = np.linspace(0.013, 3.1, 301)
    closed = (np.sin(alpha) * np.cos((N + 1) * phi / 2)
              / (np.cos(phi) - np.cos(alpha)))**2 / (pi * (N + 1))
    assert np.allclose(closed, squared_kernel(phi, N), rtol=1e-7, atol=1e-10)
    for x0 in [0.0, 0.6, -0.95, 1.0]:
        area, mean, variance = level_spread(x0, N)
        assert abs(area - 1) < 1e-11
        assert abs(mean - x0 * np.cos(alpha)) < 1e-11
        assert abs(variance - variance_formula(x0, N)) < 1e-11


# Width at half maximum, measured on the density of one level at the centre.
def measured_fwhm(N):
    moments, g = chebyshev_of_levels(0.0, N)[0], jackson(N)
    top = density(moments, 0.0, g)[0]
    return 2 * brentq(lambda x: density(moments, x, g)[0] - top / 2, 0, 6 / N)


def profile(y):
    """Large-N kernel shape, y = (N+1) phi, with unit height."""
    return (pi / 4 * (np.sinc((y - pi) / (2 * pi))
                      + np.sinc((y + pi) / (2 * pi))))**2


def profile_curvature(y, h=1e-3):
    return (profile(y + h) - 2 * profile(y) + profile(y - h)) / h**2


fwhm = np.array([measured_fwhm(N) for N in orders])
edge_sigma = np.array([np.sqrt(level_spread(1.0, N)[2]) for N in orders])
slope_centre = np.polyfit(np.log(orders), np.log(fwhm), 1)[0]
slope_edge = np.polyfit(np.log(orders), np.log(edge_sigma), 1)[0]
half_y = brentq(lambda y: profile(y) - 0.5, 2, 6)
inflection_y = brentq(profile_curvature, 2, 4.5)
assert abs(slope_centre + 1) < 0.03
assert abs(slope_edge + 1.5) < 0.04
assert abs(fwhm[-1] * (orders[-1] + 1) / (2 * half_y) - 1) < 0.01

# Smallest order at which a symmetric coupled pair shows two peaks.
pair_x = coupling / window


def pair_is_split(N):
    moments = chebyshev_of_levels([-pair_x, pair_x], N).mean(axis=0)
    middle, beside = density(moments, np.array([0.0, 1e-3]), jackson(N))
    return beside > middle


split_order = next(N for N in range(8, 200) if pair_is_split(N))
split_predicted = inflection_y / np.arcsin(pair_x) - 1
assert abs(split_order - split_predicted) < 1.5

# The network: recursion against complete diagonalization.
r, full, H = build_network(1)
bound = np.abs(H).sum(axis=1).max()
assert bound < window
levels, vectors = np.linalg.eigh(H)
x_levels = levels / window
dropped_bound = np.abs(full - H).sum(axis=1).max()
cutoff_shift = np.abs(np.linalg.eigvalsh(full) - levels).max()
assert cutoff_shift <= dropped_bound + 1e-12
scaled = sparse.csr_matrix(H / window)
trace_moments = recursion_moments(scaled, np.eye(bond_count), orders[-1]).mean(axis=0)
exact_moments = chebyshev_of_levels(x_levels, orders[-1]).mean(axis=0)
assert np.allclose(trace_moments, exact_moments, atol=1e-10)
site_levels = np.diag(H)
coupling_square = np.sum((H - np.diag(site_levels))**2) / bond_count
assert abs(levels.var() - site_levels.var() - coupling_square) < 1e-12
neighbour = (r > 0) & (r < 1.01 * site_distance)
neighbour_fraction = neighbour.any(axis=1).mean()

rows = []
inner = np.abs(x_grid) < 0.9
for N, width in zip(orders, fwhm):
    moments, g = trace_moments[:N], jackson(N)
    damped = density(moments, x_grid, g)
    raw = density(moments, x_grid, np.ones(N))
    assert damped.min() > 0 and raw[inner].min() < 0
    weight = damped * np.sqrt(1 - x_grid**2) * pi / points
    mean = weight @ x_grid
    variance = weight @ (x_grid - mean)**2
    expected = variance_formula(x_levels, N).mean() + g[1]**2 * x_levels.var()
    assert abs(weight.sum() - 1) < 1e-10 and abs(variance - expected) < 1e-10
    rows.append((N, 1e3 * window * np.sqrt(variance_formula(0.0, N)),
                 1e3 * window * width, damped[inner].min() / window,
                 raw[inner].min() / window, 1e3 * window * np.sqrt(variance),
                 density(moments, 0.0, g)[0] / window))

# Random-vector trace at order 128: sampled scatter against the variance law.
N, vector_count = 128, 400
g = jackson(N)
signs = np.random.default_rng(2).choice([-1.0, 1.0], (bond_count, vector_count))
random_moments = recursion_moments(scaled, signs, N) / bond_count
assert density(random_moments, x_grid[::4], g).min() > 0
random_density = density(random_moments, 0.0, g)[:, 0] / window
level_kernel = density(chebyshev_of_levels(x_levels, N), 0.0, g)[:, 0] / window
A = (vectors * level_kernel) @ vectors.T / bond_count
predicted_scatter = np.sqrt(2 * (np.sum(A**2) - np.sum(np.diag(A)**2)))
sampled_scatter = random_density.std(ddof=1)
# 400 samples fix a standard deviation to about 4 percent; allow four times that.
assert abs(sampled_scatter / predicted_scatter - 1) < 0.16
random_error = predicted_scatter / np.sqrt(vector_count)
assert abs(random_density.mean() - np.trace(A)) < 5 * random_error

# Scatter between independent interfaces of the same size.
sample_values = []
for seed in range(100, 120):
    x_sample = np.linalg.eigvalsh(build_network(seed)[2]) / window
    assert np.abs(x_sample).max() < 1
    sample_moments = chebyshev_of_levels(x_sample, N).mean(axis=0)
    sample_values.append(density(sample_moments, 0.0, g)[0] / window)
sample_mean, sample_scatter = np.mean(sample_values), np.std(sample_values, ddof=1)


# On-site repulsion in a pair: complete two-site Hubbard diagonalization.
def pair_gap(U):
    lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    operators = []
    for mode in range(4):
        product = np.eye(1)
        for k in range(4):
            factor = parity if k < mode else lower if k == mode else one
            product = np.kron(product, factor)
        operators.append(product)
    number = [c.T @ c for c in operators]
    energy = U * (number[0] @ number[1] + number[2] @ number[3])
    for p, q in [(0, 2), (1, 3)]:
        hop = operators[p].T @ operators[q]
        energy = energy - coupling * (hop + hop.T)
    count = np.rint(np.diag(sum(number))).astype(int)
    ground = [np.linalg.eigvalsh(energy[np.ix_(count == m, count == m)])[0]
              for m in range(5)]
    return ground[3] + ground[1] - 2 * ground[2]


gap_free, gap_repulsive = pair_gap(0.0), pair_gap(repulsion)
assert abs(gap_free - 2 * coupling) < 1e-12
assert abs(gap_repulsive - (np.sqrt(repulsion**2 + 16 * coupling**2)
                            - 2 * coupling)) < 1e-12

site_density = 2 / (np.sqrt(3) * site_distance**2) * 1e14
bond_density = site_density * bond_count / cell_side**2
spacing = 1e7 / np.sqrt(bond_density)
coulomb = constants.e / (4 * pi * constants.epsilon_0 * permittivity * spacing * 1e-9)
thermal = constants.k * temperature / constants.e
thermal_order = next(n for n in range(2, 2000)
                     if window * np.sqrt(variance_formula(0.0, n)) <= thermal)

print(f"Dangling bonds in sample: {bond_count}; lattice sites: {cell_side**2}")
print(f"Nearest site distance: {site_distance:.4f} nm")
print(f"Dangling-bond density: {bond_density:.3e} cm^-2")
print(f"Mean spacing (density^-1/2): {spacing:.2f} nm")
print(f"Nearest coupling: {coupling:.3f} eV; decay length: {decay:.2f} nm")
print(f"Input disorder: {disorder:.3f} eV; window half-width: {window:.2f} eV")
print(f"Row-sum bound on |E|: {bound:.4f} eV")
print(f"Lowest, highest level: {levels[0]:.4f}, {levels[-1]:.4f} eV")
print(f"Bonds with a nearest neighbour: {100 * neighbour_fraction:.2f} percent")
print(f"Standard deviation of site levels: {1e3 * site_levels.std():.2f} meV")
print(f"Root mean summed square coupling: {1e3 * np.sqrt(coupling_square):.2f} meV")
print(f"Standard deviation of exact levels: {1e3 * levels.std():.2f} meV")
print("Columns: N | sigma at centre, meV | FWHM at centre, meV | minimum damped,")
print("  1/eV | minimum undamped, 1/eV | spectrum sigma, meV | density at 0, 1/eV")
print("  (both minima are taken over grid points with |E| < 0.9 of the window half-width)")
for row in rows:
    print("%4d | %.3f | %.3f | %.3e | %.4f | %.3f | %.4f" % row)
print(f"Log slope of FWHM against N, centre: {slope_centre:.4f}")
print(f"Log slope of sigma against N, window edge: {slope_edge:.4f}")
print(f"Limiting FWHM times (N+1)/a: {2 * half_y:.4f}")
print(f"Kernel inflection y: {inflection_y:.4f}")
print(f"Symmetric pair splitting: {2e3 * coupling:.1f} meV")
print(f"Order that splits the pair: {split_order}; estimate: {split_predicted:.2f}")
print(f"Interface density at E=0, N=256: {rows[-1][-1] * bond_density:.3e} cm^-2 eV^-1")
print(f"One-vector scatter at E=0, N=128, predicted: {predicted_scatter:.4f} 1/eV")
print(f"One-vector scatter, sampled: {sampled_scatter:.4f} 1/eV")
print(f"Random vectors: {vector_count}; error of mean: {random_error:.5f} 1/eV")
print(f"Random-vector mean at E=0, N=128: {random_density.mean():.4f} 1/eV")
print(f"Mean over {len(sample_values)} interfaces, N=128: {sample_mean:.4f} 1/eV")
print(f"Scatter between interfaces, N=128: {sample_scatter:.4f} 1/eV")
print(f"Thermal energy at {temperature:.0f} K: {1e3 * thermal:.2f} meV")
print(f"Smallest order with sigma below thermal energy: {thermal_order}")
print(f"Coupling cutoff: {cutoff:.1f} nm; level shift: {1e3 * cutoff_shift:.4f} meV")
print(f"Bound on cutoff shift: {1e3 * dropped_bound:.4f} meV")
print(f"Mean relative permittivity: {permittivity:.2f}")
print(f"Coulomb shift from charge at mean spacing: {1e3 * coulomb:.1f} meV")
print(f"On-site repulsion: {repulsion:.2f} eV")
print(f"Pair charge gap without repulsion: {gap_free:.4f} eV")
print(f"Pair charge gap with repulsion: {gap_repulsive:.4f} eV")
print(f"Assumed valence edge: {-valence_depth:.2f} eV")
print(f"Levels below valence edge: {np.sum(levels < -valence_depth)}")
print("every check passed")
```

Output:

```
Dangling bonds in sample: 784; lattice sites: 78400
Nearest site distance: 0.3840 nm
Dangling-bond density: 7.830e+12 cm^-2
Mean spacing (density^-1/2): 3.57 nm
Nearest coupling: 0.050 eV; decay length: 0.40 nm
Input disorder: 0.050 eV; window half-width: 0.50 eV
Row-sum bound on |E|: 0.1926 eV
Lowest, highest level: -0.1490, 0.1876 eV
Bonds with a nearest neighbour: 6.89 percent
Standard deviation of site levels: 51.97 meV
Root mean summed square coupling: 16.62 meV
Standard deviation of exact levels: 54.57 meV
Columns: N | sigma at centre, meV | FWHM at centre, meV | minimum damped,
  1/eV | minimum undamped, 1/eV | spectrum sigma, meV | density at 0, 1/eV
  (both minima are taken over grid points with |E| < 0.9 of the window half-width)
  32 | 46.802 | 113.614 | 7.887e-04 | -0.0340 | 71.525 | 5.5406
  64 | 23.970 | 57.521 | 1.006e-04 | -0.0923 | 59.485 | 6.5628
 128 | 12.128 | 28.962 | 1.295e-05 | -0.0863 | 55.867 | 6.9591
 256 | 6.100 | 14.535 | 1.602e-06 | -0.2059 | 54.899 | 7.3268
Log slope of FWHM against N, centre: -0.9890
Log slope of sigma against N, window edge: -1.4802
Limiting FWHM times (N+1)/a: 7.4705
Kernel inflection y: 3.3814
Symmetric pair splitting: 100.0 meV
Order that splits the pair: 33; estimate: 32.76
Interface density at E=0, N=256: 5.737e+13 cm^-2 eV^-1
One-vector scatter at E=0, N=128, predicted: 0.1797 1/eV
One-vector scatter, sampled: 0.1836 1/eV
Random vectors: 400; error of mean: 0.00898 1/eV
Random-vector mean at E=0, N=128: 6.9669 1/eV
Mean over 20 interfaces, N=128: 7.2748 1/eV
Scatter between interfaces, N=128: 0.4462 1/eV
Thermal energy at 300 K: 25.85 meV
Smallest order with sigma below thermal energy: 60
Coupling cutoff: 3.0 nm; level shift: 0.0259 meV
Bound on cutoff shift: 0.2350 meV
Mean relative permittivity: 7.80
Coulomb shift from charge at mean spacing: 51.7 meV
On-site repulsion: 0.50 eV
Pair charge gap without repulsion: 0.1000 eV
Pair charge gap with repulsion: 0.4385 eV
Assumed valence edge: -0.30 eV
Levels below valence edge: 0
every check passed
```
